# Integer Skyrmion Number of a Polarization Lattice, with Ambiguities Made Explicit

## What symmetry leaves open

The skyrmion number $Q$ counts how often the directions of the polarization $\mathbf P$ cover the unit sphere. It is dimensionless, and it must not change when the vector on a site is multiplied by a positive number. It can therefore depend only on the directions $\mathbf n_i=\mathbf P_i/p_i$, with $p_i=|\mathbf P_i|$.

Let each small piece of the texture contribute the integral of some density over the patch of sphere that its directions cover. We require that a common rotation of all vectors leave each contribution unchanged, so this density is a constant. Reversing the orientation of the patch reverses the sign. One full covering should count as one, which fixes the constant at $1/4\pi$:

$$Q=\frac1{4\pi}\sum_{\text{triangles}}\Omega ,$$

where $\Omega$ is the signed area of the spherical triangle spanned by three neighbouring directions, with the sites taken counterclockwise. The surface must be closed: either the lattice is periodic, or its surroundings are uniform and can be shrunk to a single site.

## Six vectors by hand

Take a core site pointing down, $-\hat z$. Its neighbours to the east, north, west and south carry $\hat y,-\hat x,-\hat y,\hat x$, a vortex. Everything outside points up and counts as one site $O$ with $\hat z$. There are four triangles inside the ring and four outside.

The triangle (core, east, north) has the triple product
$$-\hat z\cdot[\hat y\times(-\hat x)]=-\hat z\cdot\hat z=-1 .$$
Its three directions are mutually perpendicular, so they span one octant of the sphere, of area $4\pi/8=\pi/2$. Hence $\Omega=-\pi/2$.

The outer triangle on the same link runs through it backwards, as $(O,\text{north},\text{east})$. Its triple product is $\hat z\cdot[(-\hat x)\times\hat y]=-1$, so again $\Omega=-\pi/2$. A quarter turn gives the others, and
$$Q=\frac{8(-\pi/2)}{4\pi}=-1 .$$

Now let the core vector be $(0,0,h)$. For every $h<0$ its direction is the same and $Q=-1$. For $h>0$ the four inner areas change sign, the outer ones do not, and $Q=0$. At $h=0$ there is no direction and no answer. A core whose measured $h$ is smaller than its error therefore leaves $Q$ undecided, although either sign of $h$ gives a perfect integer.

## The area of a general triangle

Let $\Pi_i=\tfrac12(1+\mathbf n_i\cdot\boldsymbol\sigma)=|i\rangle\langle i|$ project on the spinor pointing along $\mathbf n_i$. The Pauli matrices serve here as algebra; the polarization stays classical. Their product rule gives
$$\Pi_1\Pi_2=\tfrac14\left[1+\mathbf n_1\cdot\mathbf n_2+(\mathbf n_1+\mathbf n_2+i\,\mathbf n_1\times\mathbf n_2)\cdot\boldsymbol\sigma\right].$$
Multiply by $\Pi_3$ and take the trace, using $\mathrm{Tr}\,1=2$ and $\mathrm{Tr}\,\sigma_a\sigma_b=2\delta_{ab}$:
$$\langle1|2\rangle\langle2|3\rangle\langle3|1\rangle=\tfrac14(D+iN),$$
$$N=\mathbf n_1\cdot(\mathbf n_2\times\mathbf n_3),\qquad D=1+\mathbf n_1\cdot\mathbf n_2+\mathbf n_2\cdot\mathbf n_3+\mathbf n_3\cdot\mathbf n_1 .$$

The claim is that $\Omega=2\arg(D+iN)$. It follows in three steps.

1. *Small triangles.* When the directions nearly coincide, $N$ is twice the triangle's area $A$ and $D\to4$. Then $2\arg(D+iN)\to2\,(2A/4)=A$, with a relative error of second order in the triangle's size.
2. *Additivity.* Cut a triangle into smaller ones. Each inner link enters once as $\langle i|j\rangle$ and once as its complex conjugate, so its phase cancels. A point $m$ on an outer edge adds no phase, because $(1,m,2)$ lie on a short arc, with $N=0$ and $D>0$. Refining the cut shows that $2\arg(D+iN)$ equals the area up to multiples of $4\pi$.
3. *Branch.* Both quantities have the sign of $N$ and magnitude below $2\pi$. They differ by less than $2\pi$, so the multiple is zero.

Multiplying $N$ and $D$ by the positive number $p_1p_2p_3$ removes the need to normalize:
$$\Omega=2\,\mathrm{atan2}\big(\mathbf P_1\cdot(\mathbf P_2\times\mathbf P_3),\;p_1p_2p_3+(\mathbf P_1\cdot\mathbf P_2)p_3+(\mathbf P_2\cdot\mathbf P_3)p_1+(\mathbf P_3\cdot\mathbf P_1)p_2\big).$$
The two-argument arctangent is needed because $D$ may be negative, when $|\Omega|>\pi$.

**Why the sum is an integer.** Multiply $e^{i\Omega/2}$ over all triangles of the closed lattice. Every link occurs once in each direction, so all phases cancel and the product is 1. Hence $\sum\Omega/2=2\pi Q$ with integer $Q$.

This proof asks little of the data. Forty random $12\times12$ fields gave integers between $-6$ and $5$, but in 38 of them the integer changed when the squares were cut along the other diagonal. An integer sum does not show that the texture has a skyrmion number.

## When a triangle is ambiguous

The area jumps between $+2\pi$ and $-2\pi$ where $N=0$ and $D<0$, and its phase is undefined where $N=D=0$. These conditions have one geometric meaning: *the flat triangle with corners $\mathbf P_1,\mathbf P_2,\mathbf P_3$ in polarization space contains the origin.*

To see this for nonzero vectors, note first that $N=0$ puts the directions on one great circle. Let $\alpha,\beta,\gamma$ be the angles between the pairs. From
$$1+\cos\gamma=2\cos^2\tfrac\gamma2,\qquad \cos\alpha+\cos\beta=2\cos\tfrac{\alpha+\beta}2\cos\tfrac{\alpha-\beta}2$$
there are two cases.

- The origin is inside. The directions surround it, so $\alpha+\beta+\gamma=2\pi$ and $\cos\frac{\alpha+\beta}2=-\cos\frac\gamma2$. Then
$$D=2\cos\tfrac\gamma2\left[\cos\tfrac\gamma2-\cos\tfrac{\alpha-\beta}2\right]=-4\cos\tfrac\alpha2\cos\tfrac\beta2\cos\tfrac\gamma2\le0 .$$
Equality means that one angle is $\pi$: an opposite pair, whose connecting segment passes through the origin.
- The origin is outside. The directions fit in less than a half circle, the largest angle is $\gamma=\alpha+\beta<\pi$, and the same algebra gives $D=+4\cos\frac\alpha2\cos\frac\beta2\cos\frac\gamma2>0$.

A zero vector is the special case of a corner at the origin. Near-zero sites and ambiguous triangles are thus one problem: linear interpolation of $\mathbf P$ between the sites passes through zero or close to it.

## The choice of diagonal

A square with corners 1, 2, 3, 4 counterclockwise can be cut into (123),(134) or into (124),(234). Call the resulting charges $Q_a$ and $Q_b$. One square contributes to their difference
$$\frac{\Omega_{123}+\Omega_{134}-\Omega_{124}-\Omega_{234}}{4\pi}.$$
These are the four faces of the tetrahedron with corners $\mathbf P_1,\dots,\mathbf P_4$, oriented as one closed surface. Seen from the origin, it subtends zero if the origin is outside and $\pm4\pi$ if it is inside. When $d=\det(\mathbf P_2-\mathbf P_1,\mathbf P_3-\mathbf P_1,\mathbf P_4-\mathbf P_1)$ is positive, face (234) looks outward, and it enters with a minus sign. Therefore
$$Q_a-Q_b=-\sum_{\text{squares containing }0}\operatorname{sgn}d .$$

## The gap as a certificate

Define the gap $G$ as the smallest distance, over all squares, from $\mathbf P=0$ to the hull (the filled tetrahedron) of the four corner vectors. If $G>0$, two statements hold.

*Interpolation does not matter.* Take two continuous interpolations that stay inside the hulls. The straight path from one to the other also stays inside and never meets zero. The integer cannot jump along the path, so it is the same at both ends. Both diagonals are included.

*Errors below $G$ do not matter.* Let site $i$ be wrong by $\delta\mathbf P_i$, and switch the errors on gradually. An interpolated vector is a weighted mean of corner vectors, so it moves by at most $\max|\delta\mathbf P_i|$. It starts at least $G$ from the origin and cannot reach it if $\max|\delta\mathbf P_i|<G$.

The bound cannot be improved: if $\mathbf c$ is the hull point nearest the origin, shifting every site by $-\mathbf c$, of length $G$, puts a zero into the texture.

To compute the distance, use the identity
$$\mathbf P_1[234]-\mathbf P_2[134]+\mathbf P_3[124]-\mathbf P_4[123]=0,\qquad [ijk]=\mathbf P_i\cdot(\mathbf P_j\times\mathbf P_k).$$
If the four signed coefficients share one sign, the origin is a positive mean of the corners and the distance is zero. Otherwise the nearest point lies on a face. It is the foot of the perpendicular if that falls inside the face, and else the nearest point of an edge.

## A site with no usable vector

Deleting the triangles around a bad site generally leaves a sum that is not an integer. In the six-vector example the outer triangles give $-2\pi/4\pi=-\tfrac12$. This is the average of $-1$ (core anywhere in the lower hemisphere) and $0$ (upper).

The same holds in general. Reflecting the missing direction $\mathbf n$ in the plane of its neighbours $\mathbf a,\mathbf b$ reverses $\Omega(\mathbf n,\mathbf a,\mathbf b)$, so this area averages to zero over the sphere. The remainder is the mean of $Q$ over all directions of the missing vector, and rounding it lets an average over arbitrary directions stand in for the missing data.

A better rule looks at the hull of the eight surrounding vectors. If it stays away from zero, any fill chosen inside it keeps the four adjoining squares inside it too, and two such fills are joined by a path free of zeros. All of them give one $Q$. The answer is conditional, since it assumes that nothing wraps within the hole. If the hull contains zero, the neighbours in general cannot decide, and the rule makes no attempt to.

## The algorithm

Input: the vectors and an error bound $\varepsilon$ per site, which should also cover rounding.

1. Compute the distance from zero for every square. Flag squares with distance $\le\varepsilon$ and sites with $p_i\le\varepsilon$. A flagged site flags its squares automatically.
2. If nothing is flagged, sum the areas and report $Q$ as certified.
3. If the flagged squares all touch isolated bad sites, find each eight-neighbour hull. If every such distance exceeds $\varepsilon$, fill with the neighbours' mean and report $Q$ as conditional on the fill.
4. Otherwise report "undecided" and list the flagged squares.

## A polar skyrmion

Measure $r$ from the skyrmion's centre, set $s=(r-R)/w$, and let
$$P_z=P_0\tanh s,\qquad P_\varphi=P_w/\cosh s .$$
The values are $R=4$ nm, $w=0.5$ nm, $P_0=70$ and $P_w=30$ µC/cm², on $32\times32$ periodic cells of $a=0.4$ nm. In the continuum the polar angle $\theta$ of $\mathbf P$ falls from $\pi$ to 0 (at $r=0$ this profile misses $\pi$ by $3\times10^{-4}$, which we neglect), and
$$Q=\frac{2\pi}{4\pi}\int_0^\infty\sin\theta\,\frac{d\theta}{dr}\,dr=\tfrac12[\cos\theta(0)-\cos\theta(\infty)]=\tfrac12(-1-1)=-1 .$$

The area sum gives $-1$ to all ten printed decimals. Replacing derivatives by central differences gives $-0.70$. Such a difference spans 0.8 nm. Near the middle of the wall $P_z/P_\varphi=(P_0/P_w)\sinh s$, so the directions turn over a length of about $wP_w/P_0\approx0.2$ nm, which the difference cannot resolve.

The gap is $G=25.8$ µC/cm² ($7.73\times10^4$ statC/cm²), and its size can be understood. Consider a radial link with ends at $s=-u$ and $s=v$. Weighting the ends so that $P_z$ vanishes leaves the wall component
$$P_w\frac{\sinh u+\sinh v}{\sinh(u+v)}=P_w\frac{\cosh\frac{u-v}2}{\cosh\frac{u+v}2}.$$
It is smallest for $u=v$ and for the longest link, the diagonal, where $u+v=\sqrt2\,a/w$. Hence, for $R\gg a$ and as long as the result stays below $P_0$ (the gap cannot exceed the length of the vectors far from the wall),
$$G\approx\frac{P_w}{\cosh(a/\sqrt2\,w)}=\frac{30}{\cosh0.566}=25.8\ \text{µC/cm}^2 .$$

With $R$, $w$ and $P_0$ held fixed, wall components of 10, 20 and 40 give gaps of 8.6, 17.2 and 34.4 µC/cm², in proportion as this estimate says. At $P_w=0$, an Ising wall, up and down vectors are joined through zero: $G=0$ and $Q$ is undefined.

The worst uniform shift behaves as derived. At $0.999\,G$ both diagonals give $-1$. At $1.001\,G$ they give $-1$ and $0$.

**A lost wall site.** The weakest site has $p=30.0$ µC/cm². Shrunk to 1 µC/cm², it gives $Q=-1$ along its old direction and $0$ when reversed. With the squares cut into (123),(134), the sum without its triangles is $-0.9709$; averaging $Q$ over 20,000 directions gives $-0.9710$. The other diagonal gives the site different neighbours and a somewhat different remainder. The eight-neighbour hull lies 17.8 µC/cm² from zero, so the fill rule returns $-1$.

**A lost core.** In a bubble of radius 0.45 nm the core's neighbours surround zero. Core values $P_z=-2$ and $+2$ µC/cm² both lie in their hull and give $-1$ and $0$, as in the six-vector example. This site stays undecided.

## How much noise is allowed

Suppose the vectors come from simulated snapshots at 300 K. Treat each cell, of volume $V=a^3$, as an independent harmonic system with energy $V\,\delta P^2/2\varepsilon_0\chi$ per component (SI form). Equipartition sets its mean to $k_BT/2$, so
$$\sigma=\sqrt{\varepsilon_0\chi k_BT/V}=23.9\ \text{µC/cm}^2\quad\text{for }\chi=100 .$$

For Gaussian noise, all 1024 sites stay within $5.09\,\sigma=122$ µC/cm² with 99% probability. One snapshot is therefore undecided, and of 300 noisy copies, all cut along one diagonal, only 41.7% (with a sampling error of about 3 points) kept $Q=-1$. Averaging $M$ independent snapshots divides the bound by $\sqrt M$. If the bound is compared with the gap of the noise-free texture, as in the output, a certificate needs $M>(121.9/25.77)^2=22.4$, hence 23 snapshots. The lost wall site, with its smaller margin, needs $(121.9/17.79)^2\approx47$. With 100 snapshots the bound is 12.2 µC/cm², below both noise-free distances, and all 300 noisy copies of the intact texture gave $-1$.

The algorithm, however, sees only the averaged data, and noise can lower their gap by up to the bound itself. At the same 99% level a certificate is therefore assured in advance if twice the bound is below the noise-free distance. This takes four times as many snapshots: about 90 for the intact texture and 190 for the lost wall site. The condition is sufficient, not necessary: it allows for the largest errors all pointing in the worst direction at the weakest place, which is rare, so fewer snapshots often suffice. The noise-free count of 23 is too few, however: there the bound nearly equals $G$, and noise lowers the smallest distance among the many wall squares below it.

The skyrmion may also wander while it is averaged. In a sample of 400 positions, a displacement of 0.3 nm rms per axis lowers the gap to about 23.7 µC/cm², a loss of roughly 8%. A uniform offset, for instance from a wrongly chosen nonpolar reference, is fatal at $G$ in the worst direction. Linear response would convert this offset to a field $G/\varepsilon_0\chi=2.9$ MV/cm. This is a conversion, not a prediction: the offset is comparable with the wall polarization itself, so the response need not be linear, and wall motion, switching or breakdown may come first.

The size and polarization are roughly those of polar skyrmions in PbTiO₃/SrTiO₃ superlattices. The wall component and $\chi$ are less certain, and the required number of snapshots depends on both. If $P_w$ is 10 instead of 30 µC/cm², with the noise unchanged, comparing the bound with the noise-free gap, now 8.6 µC/cm², gives about 200 snapshots instead of 23. The required number is also proportional to $\chi$. Real cells are also correlated. A macroscopic $\chi$ describes uniform fluctuations, and coupling that favours parallel neighbours can make the variance of a single cell several times smaller than assumed here, while a soft response at the wall can make it larger. The snapshot counts therefore illustrate the procedure; for a real material $\sigma$ should be taken from the scatter of the snapshots themselves. The texture also varies through the film thickness. The calculation applies to one layer at a time, and two layers with different certified $Q$ must have a zero of $\mathbf P$ in any continuous interpolation between them, provided their lateral boundaries remain periodic or uniform and free of zeros.

The full set of values is in the numerical output below.

## Calculated quantities

```
Largest area error against quadrature: 1.3e-15 sr
Areas just above/below P=0: 6.2832 / -6.2832 sr
Random 12x12 fields: Q from -6 to 5
Random fields whose Q depends on the diagonal: 38 of 40
Lattice: 32 x 32 cells of 0.4 nm
Skyrmion radius 4.0 nm, wall width parameter 0.5 nm
P0 = 70.0 uC/cm2, wall component = 30.0 uC/cm2
Finite-difference charge: -0.6996
Signed-area sum / 4 pi: -1.0000000000, Q = -1
Gap G: 25.77 uC/cm2 = 7.727e+04 statC/cm2
Nearest hull point (x,y,z): -18.86, -17.57, -0.18 uC/cm2
Q (two diagonals) after worst shift 0.999 G: [-1, -1]
Q (two diagonals) after worst shift 1.001 G: [-1, 0]
Wall component 0 uC/cm2: gap 0.00 uC/cm2, Q undefined
Wall component 10 uC/cm2: gap 8.59 uC/cm2, Q -1
Wall component 20 uC/cm2: gap 17.18 uC/cm2, Q -1
Wall component 30 uC/cm2: gap 25.77 uC/cm2, Q -1
Wall component 40 uC/cm2: gap 34.37 uC/cm2, Q -1
Weakest site |P|: 30.01 uC/cm2
Q with that site at +1 / -1 uC/cm2 along its direction: [-1, 0]
Area sum / 4 pi without its triangles: -0.9709
Mean Q over 20000 directions of the site: -0.9710
Gap of its 8-neighbour hull: 17.79 uC/cm2
One-cell bubble radius: 0.45 nm, lost-core hull gap: 0.00 uC/cm2
Bubble Q with core P_z = -2 / +2 uC/cm2: [-1, 0]
Temperature 300 K, rough susceptibility 100
Thermal rms per component, one cell: 23.9 uC/cm2
Factor from rms to 99% bound on all sites: 5.09
Error bound, one snapshot: 121.9 uC/cm2, undecided
Error bound, 100 snapshots: 12.2 uC/cm2, certified
Lost wall site at that bound: certified under the fill rule
Lost bubble core at that bound: undecided
Independent snapshots needed for a certificate: 23
Noisy copies with Q = -1, one snapshot: 41.7 % of 300
Noisy copies with Q = -1, 100 snapshots: 100.0 % of 300
Wandering 0.3 nm rms per axis: gap 23.66 uC/cm2, Q -1
Linear-response field for a uniform offset G: 2.91 MV/cm
```
